\section*{Transport Cross-Section in Two Dimensions and Slow Scattering by Hard Disks}

\section{Definitions and conventions}

A particle of mass $M$ moves in a plane and scatters elastically from a fixed, circularly symmetric potential of short range. Atomic units with $\hbar=1$ are used until the numerical example, so the speed is $v=k/M$ at wave number $k$. With the incident wave along $x$, the wave function far from the scatterer is
\begin{equation}
\psi\simeq e^{ikx}+f(\theta)\frac{e^{ikr}}{\sqrt r}.
\label{eq:far}
\end{equation}
The total and transport cross-sections, both lengths, are
\begin{equation}
\sigma=\int_0^{2\pi}|f|^2\,d\theta,\qquad
\sigma_{\rm tr}=\int_0^{2\pi}|f|^2(1-\cos\theta)\,d\theta .
\label{eq:def}
\end{equation}

Outside the potential, the radial function of angular momentum $m$ is
\begin{equation}
R_m(r)=\cos\delta_m\,J_m(kr)-\sin\delta_m\,Y_m(kr).
\label{eq:radial}
\end{equation}
At large $z=kr$, $J_m$ and $Y_m$ tend to $\sqrt{2/\pi z}$ times $\cos\varphi$ and $\sin\varphi$, with $\varphi=z-m\pi/2-\pi/4$. Hence $R_m\propto\cos(\varphi+\delta_m)$, and $\delta_m$ is the phase shift. It is defined modulo $\pi$. The radial equation contains $m^2$, so $\delta_{-m}=\delta_m$.

The scatterers have areal density $n_i$. For hard disks, $a$ is the radius and
\begin{equation}
L=\ln\frac{2}{ka}-\gamma,\qquad D=L^2+\frac{\pi^2}{4},
\label{eq:L}
\end{equation}
where $\gamma$ is Euler's constant.

\section{Amplitude from phase shifts}

The plane wave has the expansion $e^{ikx}=\sum_m i^mJ_m(kr)e^{im\theta}$ over all integers $m$. Write the full wave as $\psi=\sum_m i^mA_mR_me^{im\theta}$. With $H_m^{(1,2)}=J_m\pm iY_m$, one has $J_m=(H_m^{(1)}+H_m^{(2)})/2$ and $Y_m=(H_m^{(1)}-H_m^{(2)})/(2i)$, so
\begin{equation}
R_m=\tfrac12\left[e^{i\delta_m}H_m^{(1)}+e^{-i\delta_m}H_m^{(2)}\right].
\end{equation}
The function $H_m^{(2)}$ is the incoming wave. Scattering adds outgoing waves alone, so its coefficient must equal the value $1/2$ found in the plane wave. This fixes $A_m=e^{i\delta_m}$, and
\begin{equation}
\psi-e^{ikx}=\sum_m i^m\,\frac{e^{2i\delta_m}-1}{2}\,H_m^{(1)}(kr)e^{im\theta}.
\end{equation}
At large distance $H_m^{(1)}\simeq\sqrt{2/\pi kr}\,e^{i(kr-m\pi/2-\pi/4)}$. The factor $e^{-im\pi/2}$ cancels $i^m$. Since $(e^{2i\delta}-1)/2=ie^{i\delta}\sin\delta$ and $ie^{-i\pi/4}=e^{i\pi/4}$, comparison with \eqref{eq:far} gives
\begin{equation}
f(\theta)=\sqrt{\frac{2}{\pi k}}\,e^{i\pi/4}\sum_{m=-\infty}^{\infty}t_me^{im\theta},
\qquad t_m=e^{i\delta_m}\sin\delta_m .
\label{eq:f}
\end{equation}

\section{Why the transport cross-section sets the rate}

Let $g(\phi)$ be the occupation of direction $\phi$ at fixed energy. For independent scatterers, particles enter direction $\phi$ from $\phi-\theta$ and leave it at the total rate:
\begin{equation}
\left.\frac{\partial g(\phi)}{\partial t}\right|_{\rm coll}
=n_iv\int_0^{2\pi}|f(\theta)|^2\,[g(\phi-\theta)-g(\phi)]\,d\theta .
\label{eq:boltz}
\end{equation}
Exclusion factors cancel between gain and loss because the collisions are elastic. A current along $x$ corresponds to $g=g_0+g_1\cos\phi$. The isotropic part drops out. In the rest, $\cos(\phi-\theta)=\cos\phi\cos\theta+\sin\phi\sin\theta$, and the sine term integrates to zero because $|f|^2$ is even in $\theta$. What remains is $-n_iv\sigma_{\rm tr}\,g_1\cos\phi$, so the current relaxes at the rate
\begin{equation}
\frac1{\tau_{\rm tr}}=n_iv\,\sigma_{\rm tr}.
\label{eq:rate}
\end{equation}

Equation \eqref{eq:boltz} requires a small covered area, $n_ia^2\ll1$, and a mean free path $\ell=1/(n_i\sigma_{\rm tr})$ with $k\ell\gg1$. Interference between different scatterers is neglected.

\section{The sum over adjacent phase shifts}

In the angular integral of $|f|^2$, terms with different $m$ vanish:
\begin{equation}
\sigma=\frac{2}{\pi k}\,2\pi\sum_m|t_m|^2=\frac4k\sum_m\sin^2\delta_m .
\label{eq:total}
\end{equation}
For the cosine part,
\begin{equation}
\int_0^{2\pi}e^{i(m-n)\theta}\cos\theta\,d\theta
=\pi(\delta_{n,m+1}+\delta_{n,m-1}),
\end{equation}
where the symbols on the right are Kronecker deltas. Neighbouring angular momenta are therefore coupled:
\begin{align}
\int_0^{2\pi}|f|^2\cos\theta\,d\theta
&=\frac2k\sum_m\left(t_mt_{m+1}^*+t_mt_{m-1}^*\right)\nonumber\\
&=\frac4k\,{\rm Re}\sum_mt_mt_{m+1}^* .
\label{eq:cos}
\end{align}
The second line follows by replacing $m$ with $m+1$ in the second term, which turns it into the complex conjugate of the first.

The sum in \eqref{eq:total} can be written as $\frac12\sum_m(|t_m|^2+|t_{m+1}|^2)$, again by shifting the index. Subtracting \eqref{eq:cos} gives
\begin{align}
\sigma_{\rm tr}
&=\frac2k\sum_m\left(|t_m|^2+|t_{m+1}|^2-2\,{\rm Re}\,t_mt_{m+1}^*\right)\nonumber\\
&=\frac2k\sum_m|t_m-t_{m+1}|^2 .
\end{align}
Because $t_m=(e^{2i\delta_m}-1)/(2i)$, the constant cancels in the difference:
\begin{equation}
t_m-t_{m+1}=\frac{e^{2i\delta_m}-e^{2i\delta_{m+1}}}{2i}
=e^{i(\delta_m+\delta_{m+1})}\sin(\delta_m-\delta_{m+1}).
\end{equation}
Its squared modulus yields
\begin{equation}
\boxed{\;\sigma_{\rm tr}=\frac2k\sum_{m=-\infty}^{\infty}\sin^2(\delta_m-\delta_{m+1})
=\frac4k\sum_{m=0}^{\infty}\sin^2(\delta_m-\delta_{m+1}).\;}
\label{eq:main}
\end{equation}
The last form uses $\delta_{-m}=\delta_m$: the pair $(-m-1,-m)$ contributes as much as $(m,m+1)$.

Differences appear because a phase common to all $m$ multiplies every outgoing wave by the same number. In \eqref{eq:f} this produces $\sum_me^{im\theta}$, which is concentrated at $\theta=0$, and forward scattering does not relax a current.

A separate solution for the hard disk used no partial waves. Point sources inside the disk were adjusted to cancel the incident wave on the rim, and $|f|^2(1-\cos\theta)$ was integrated over angle. At $ka=0.01$, $0.2$, $2$ and $3$ the result agreed with \eqref{eq:main} to a relative error of at most $6\times10^{-13}$. At $ka=2$ the same angular distribution was put into a discretized form of \eqref{eq:boltz}. The decay rate of the current, divided by $n_iv\sigma_{\rm tr}$, was $1.00000000$.

\section{Hard disks at low energy}

\subsection{Phase shifts and the leading rate}

The wave function vanishes at $r=a$. Equation \eqref{eq:radial} then gives, with $x=ka$,
\begin{equation}
\tan\delta_m=\frac{J_m(x)}{Y_m(x)} .
\label{eq:hard}
\end{equation}
For small $x$, the series $J_0=1-x^2/4+\cdots$ and
\begin{equation}
Y_0=\frac2\pi\left[\left(\ln\frac x2+\gamma\right)J_0+\frac{x^2}{4}+\cdots\right]
\end{equation}
lead to
\begin{equation}
\cot\delta_0=-\frac{2L}{\pi}+\frac{x^2}{2\pi}+O(x^4).
\label{eq:cot}
\end{equation}
For $m\ge1$, $J_m\simeq(x/2)^m/m!$ and $Y_m\simeq-(m-1)!\,(x/2)^{-m}/\pi$, hence
\begin{equation}
\delta_m\simeq-\frac{\pi}{m!\,(m-1)!}\left(\frac x2\right)^{2m},
\qquad \delta_1\simeq-\frac{\pi x^2}{4}.
\label{eq:higher}
\end{equation}
The term $m=0$ of \eqref{eq:main} dominates. To leading order its value is
\begin{equation}
\sin^2\delta_0=\frac{1}{1+\cot^2\delta_0}
\simeq\frac{1}{1+4L^2/\pi^2}=\frac{\pi^2}{4D}.
\end{equation}
Therefore
\begin{equation}
\boxed{\;\sigma_{\rm tr}\simeq\frac{\pi^2}{k\,(L^2+\pi^2/4)},\qquad
\frac1{\tau_{\rm tr}}\simeq\frac{\pi^2n_i}{M\,(L^2+\pi^2/4)}.\;}
\label{eq:low}
\end{equation}
The factor $k$ in the speed cancels the $1/k$ in the cross-section. As $k$ falls at fixed $a$, the cross-section grows without limit while the rate tends to zero.

The logarithm has a direct origin in the wave function. For $a<r\ll1/k$, inserting the leading forms of $J_0$, $Y_0$ and $\cot\delta_0$ into \eqref{eq:radial} gives
\begin{align}
R_0&\simeq\sin\delta_0\,\frac2\pi
\left[\ln\frac{ka}{2}-\ln\frac{kr}{2}\right]\nonumber\\
&=-\frac2\pi\sin\delta_0\,\ln\frac ra .
\label{eq:inner}
\end{align}
The zero-energy solution that vanishes on the rim keeps growing logarithmically out to distances of order $1/k$. Joined there to a wave of fixed amplitude, it is reduced near the disk by about $1/|\ln ka|$.

\subsection{First correction}

Two effects, of relative order $x^2/L$ and $x^2L$, correct \eqref{eq:low}. The second term of \eqref{eq:cot} changes $1/(1+\cot^2\delta_0)$ by the relative amount
\begin{equation}
-\frac{2\cot\delta_0}{1+\cot^2\delta_0}\,\frac{x^2}{2\pi}
=\frac{2Lx^2}{\pi^2}\,\frac{\pi^2}{4D}=\frac{Lx^2}{2D}.
\end{equation}
The shift $\delta_1$ enters through $\sin^2(\delta_0-\delta_1)\simeq\sin^2\delta_0-2\delta_1\sin\delta_0\cos\delta_0$, a relative change
\begin{equation}
-2\delta_1\cot\delta_0
=-2\left(-\frac{\pi x^2}{4}\right)\left(-\frac{2L}{\pi}\right)=-Lx^2 .
\end{equation}
Their sum is
\begin{equation}
\frac{\sigma_{\rm tr}}{\pi^2/(kD)}-1
\simeq-(ka)^2L\left[1-\frac{1}{2L^2+\pi^2/2}\right].
\label{eq:corr}
\end{equation}
At $ka=0.1$ this gives $-2.3\%$. The full phase sum gives $M/(n_i\tau_{\rm tr})=1.1605$ against $1.1867$ from \eqref{eq:low}, a difference of $-2.2\%$ relative to the latter.

\subsection{The pure logarithmic law}

Set $\Lambda=\ln(1/ka)$ and $c=\ln2-\gamma\simeq0.116$, so that $L=\Lambda+c$. Then
\begin{equation}
\frac1D=\frac1{\Lambda^2}
\left[1-\frac{2c}{\Lambda}+\frac{3c^2-\pi^2/4}{\Lambda^2}+\cdots\right],
\end{equation}
and the leading asymptotic statement is
\begin{equation}
\frac1{\tau_{\rm tr}}\sim\frac{\pi^2n_i}{M\ln^2(ka)} .
\label{eq:pure}
\end{equation}
The coefficient $2c\simeq0.23$ is small, and the next one is about $-2.4$. The second correction therefore exceeds the first until $\Lambda$ is near 10. The computed rate divided by \eqref{eq:pure} is $0.623$ at $ka=0.1$, $0.856$ at $10^{-2}$, $0.963$ at $10^{-5}$ and $0.994$ at $10^{-20}$. Numerical work should use \eqref{eq:low} or the phase sum.

\subsection{Order of limits}

From \eqref{eq:low},
\begin{equation}
k\ell=\frac{k}{n_i\sigma_{\rm tr}}\simeq\frac{k^2D}{\pi^2n_i}.
\end{equation}
The condition $k\ell\gg1$ is not sufficient when $L$ is large. Forward scattering from many disks also shifts the energy, by $-(2n_i/M)\sin\delta_0\cos\delta_0\simeq\pi n_iL/(MD)$ to first order in $n_i$. This is small compared with $k^2/2M$ only if $k^2\gg2\pi n_iL/D$. Both conditions are met, and the low-energy law holds, in the window
\begin{equation}
\frac{\pi n_i(\pi+2L)}{D}\ll k^2\ll\frac1{a^2}.
\end{equation}
To follow the logarithm towards $k=0$, $n_i$ must be reduced along with $k$. At fixed $n_i$, both conditions eventually fail and the independent-collision rate loses its meaning.

\section{Two other cases}

\subsection{Large disks}

For $ka\gg1$, classical specular reflection applies to the transport cross-section. A particle with impact parameter $b=a\cos(\theta/2)$ is deflected by $\theta$, where $0<\theta<2\pi$ covers both sides of the disk. With $|db/d\theta|=(a/2)\sin(\theta/2)$, $1-\cos\theta=2\sin^2(\theta/2)$ and $u=\theta/2$,
\begin{equation}
\sigma_{\rm tr}=\int_0^{2\pi}\frac a2\sin\frac\theta2\,(1-\cos\theta)\,d\theta
=2a\int_0^\pi\sin^3u\,du=\frac{8a}{3}.
\end{equation}
At $ka=1000$ the phase sum gives $2.6670\,a$, against $2.6667\,a$. In this regime the rate is proportional to speed.

\subsection{Disks with a finite barrier}

Let the potential inside the disk be $V>0$, with the same mass $M$ there, and let $\kappa=\sqrt{2MV}$. At energies far below $V$ the inner $s$-wave is $I_0(\kappa r)$. By \eqref{eq:inner}, the outer one has the form $\ln(r/a_{\rm eff})$ at $r\ll1/k$. Equal logarithmic derivatives at $r=a$ require
\begin{equation}
\frac{\kappa I_1(\kappa a)}{I_0(\kappa a)}=\frac{1}{a\ln(a/a_{\rm eff})},
\end{equation}
so that
\begin{equation}
a_{\rm eff}=a\exp\left[-\frac{I_0(\kappa a)}{\kappa a\,I_1(\kappa a)}\right].
\label{eq:aeff}
\end{equation}
The leading rate is \eqref{eq:low} with $a$ replaced by $a_{\rm eff}$. For $\kappa a\gg1$ the hard disk returns. For $\kappa a\ll1$, $I_0/(\kappa aI_1)\simeq2/(\kappa a)^2$ and $a_{\rm eff}$ is exponentially small. As long as $|\ln ka|\ll2/(\kappa a)^2$, one then has $L\simeq2/(\kappa a)^2$ and a rate $\pi^2n_i(\kappa a)^4/(4M)$ that does not depend on energy. A weak disk reaches the logarithmic law at extremely low energies.

\section{Mobility of a nondegenerate gas}

Let a force $F$ act along $x$ on a gas with equilibrium distribution $f_0\propto e^{-E/k_BT}$. The linearized stationary equation is $Fv_x\,\partial f_0/\partial E=-f_1/\tau$, where $\tau$ denotes $\tau_{\rm tr}$. Hence $f_1=F\tau v_xf_0/k_BT$. The drift velocity is the average of $v_x$ over $f_1$, that is, $F\langle v_x^2\tau\rangle/k_BT$. The angular average of $v_x^2$ is $v^2/2=E/M$, and the two-dimensional density of states is constant. With $\epsilon=E/k_BT$,
\begin{equation}
\mu=\frac eM\int_0^\infty\epsilon e^{-\epsilon}\,\tau(\epsilon)\,d\epsilon .
\label{eq:mu}
\end{equation}

If collisions among electrons are much faster than those with disks, they conserve total momentum and impose a drifting thermal distribution, $f=f_0(1+Muv_x/k_BT)$. The momentum lost to the disks per electron and time is $Mu\int\epsilon e^{-\epsilon}\tau^{-1}d\epsilon$. Balancing it with $F$ gives
\begin{equation}
\mu_{ee}=\frac eM\left[\int_0^\infty\epsilon e^{-\epsilon}\,
\frac{1}{\tau(\epsilon)}\,d\epsilon\right]^{-1}.
\label{eq:muee}
\end{equation}

\section{Example: a GaAs channel below threshold}

Take $M=0.067\,m_e$, $T=4$~K, an electron density of $10^8\,{\rm cm^{-2}}$, and $n_i=10^9\,{\rm cm^{-2}}$ neutral AlGaAs columns of radius $5$~nm, treated first as hard disks. The material values are rough. For an electron of energy $k_BT=0.345$~meV, $k=0.02462\,{\rm nm^{-1}}$, $ka=0.123$ and $L=2.211$. The phase shifts are $\delta_0=-0.6186$ and $\delta_1=-0.0116$, while $\delta_2$ is about $-2\times10^{-5}$. Equation \eqref{eq:main} gives
\begin{equation}
\sigma_{\rm tr}=\frac{4}{0.02462}\left[\sin^2(0.6069)+\sin^2(0.0116)\right]{\rm nm}
=52.9\ {\rm nm}.
\end{equation}
The low-energy form \eqref{eq:low} gives $54.5$~nm, about $3\%$ more, as \eqref{eq:corr} predicts. The total cross-section is $54.7$~nm. The two shifts have the same sign, which makes \eqref{eq:cos} positive and scattering slightly forward.

Restoring $\hbar$, the speed is $\hbar k/M=4.25\times10^4$~m/s and
\begin{equation}
\frac1{\tau_{\rm tr}}=(10^{13}\,{\rm m^{-2}})(4.25\times10^4\,{\rm m/s})
(5.29\times10^{-8}\,{\rm m})=2.25\times10^{10}\,{\rm s^{-1}},
\end{equation}
or $\tau_{\rm tr}=44$~ps. The mean free path is $1.9\,\mu$m and $k\ell=47$.

The thermal average \eqref{eq:mu} is $1.06\times10^6\,{\rm cm^2/Vs}$ ($106\,{\rm m^2/Vs}$). Equation \eqref{eq:muee} gives $1.01\times10^6\,{\rm cm^2/Vs}$, lower by $5\%$. The two are close because $\tau$ varies slowly with energy. For scattering by the disks alone, with disks and densities held fixed, the mobility from \eqref{eq:mu} is $1.54\times10^6\,{\rm cm^2/Vs}$ at 1~K and $0.83\times10^6\,{\rm cm^2/Vs}$ at 10~K, a ratio of 1.9. A cross-section independent of energy would give $\tau\propto E^{-1/2}$ and a ratio of $\sqrt{10}\simeq3.2$.

\section{What the model leaves out}

A real column has a finite barrier. For $V=0.3$~eV, with the same radius and mass, the 4~K mobility rises by about $20\%$ to $1.27\times10^6\,{\rm cm^2/Vs}$, in the direction required by \eqref{eq:aeff}. This figure depends on the barrier model: a heavier mass of $0.092\,m_e$ inside the column raises the increase to about $22\%$, and measuring the barrier from the lowest subband of a 10~nm well ($0.27$~eV) as well raises it to about $24\%$. An illustrative background mobility of $5\times10^6\,{\rm cm^2/Vs}$, combined with the hard-disk value by adding inverse mobilities, lowers the latter to $0.88\times10^6\,{\rm cm^2/Vs}$.

Acoustic phonons are also left out, and in GaAs they are not negligible here. Piezoelectric scattering is strong at small wave numbers. Rough estimates with unscreened bulk phonons give, at 4~K, a rate between about half the disk rate and somewhat more than the disk rate, depending on the coupling constants and on whether the phonon energy is neglected. The hard-disk mobility then falls by between a third and roughly a half, to about $0.5$--$0.7\times10^6\,{\rm cm^2/Vs}$. The reduction grows with temperature, so the measured mobility would vary more strongly between 1 and 10~K than the disk contribution alone.

Several assumptions are well satisfied:
\begin{itemize}
\item The Fermi energy is $0.010\,k_BT$, so Boltzmann statistics apply.
\item The disks cover $8\times10^{-4}$ of the area.
\item The condition $k\ell=1$ is reached at $0.0066\,k_BT$. The energy shift caused by the disks is the stricter limit: it equals the kinetic energy at about $0.022\,k_BT$. Electrons below that energy carry about $2\times10^{-4}$ of the weight $\epsilon e^{-\epsilon}$ and, because $\tau$ is longer at low energy, about $7\times10^{-4}$ of the integral in \eqref{eq:mu}. For an electron of energy $k_BT$ the shift is $3\%$ of its energy at 4~K but $11\%$ at 1~K, so the 1~K mobility is less certain.
\item In a well 10~nm wide the second subband lies 168~meV above the first if the walls are infinite, and about 98~meV above it if they are $0.3$~eV high. Both values far exceed $k_BT$.
\end{itemize}

Coulomb effects are less negligible. With relative permittivity $12.9$ and density $n_e$, the coupling $e^2\sqrt{\pi n_e}/(4\pi\varepsilon_0\varepsilon_rk_BT)$ is $0.57$ at 4~K and $2.3$ at 1~K, where the gas is no longer weakly coupled. The depletion of electrons around a disk produces an attractive energy of about $0.06\,k_BT$ at its centre, in an estimate without screening. Treated to first order in the phase shifts, this unscreened potential lowers $\sigma_{\rm tr}$ at energy $k_BT$ by about $2\%$ at 4~K; it is not included in the mobilities above.

An electron density of $10^8\,{\rm cm^{-2}}$ is far below that of a conducting GaAs channel, which is roughly $10^{11}\,{\rm cm^{-2}}$. The columns are assumed obstacles, not a typical defect population. Two kinds of disorder left out here can outweigh the columns. The first is interface roughness. In a 10~nm well with $0.3$~eV barriers, a change of width by one monolayer ($0.28$~nm) shifts the lowest level by about $4\,k_BT$ at 4~K. A Born estimate with a roughness of $0.15$~nm on one interface and a correlation length of 5 to 10~nm gives between 3 and 11 times the disk rate. In a 30~nm well the same estimate gives at most a few per cent of the disk rate, so the mobilities above presuppose a wide well or very smooth interfaces. The second is charged disorder. A gas this dilute screens ionized impurities poorly, and their potential may localize the electrons. The mobility found here would then not describe the device at all, and the present model cannot say how far the value would move. In the conducting state the gas is degenerate and screens the columns, so \eqref{eq:hard} must be replaced by phase shifts of the self-consistent potential. Equation \eqref{eq:main} still applies to those phase shifts if that potential is circular and of short range.

\section{Notes for implementation}

Equation \eqref{eq:main} is unchanged when any $\delta_m$ is shifted by $\pi$, so the principal value of the arctangent in \eqref{eq:hard} suffices. At small $ka$, \eqref{eq:higher} shows that $m=0,1,2$ are enough for most purposes. At large $ka$ the sum must run past $m=ka$; the value quoted for $ka=1000$ used angular momenta up to 1110. For fixed disks the rate is best coded as
\begin{equation}
\frac1{\tau_{\rm tr}}=\frac{4\hbar n_i}{M}\sum_{m\ge0}\sin^2(\delta_m-\delta_{m+1}),
\end{equation}
in which the cancelling factors of $k$ have been removed. The numerical output lists most of the values used above.

\section*{Numbers as computed}
\begin{verbatim}
largest relative error of sigma_tr formula: 6.0e-13
current decay / (n_i v sigma_tr), ka=2: 1.00000000
ka | sigma_tr/a | M/(hbar n_i tau) | log law | rate*ln^2/pi^2
1e-01 | 11.61 | 1.1605 | 1.1867 | 0.6234
1e-02 | 39.85 | 0.39849 | 0.39867 | 0.8563
1e-05 | 7168 | 0.071676 | 0.071676 | 0.9626
1e-20 | 4.625e+17 | 0.0046251 | 0.0046251 | 0.9938
1e-100 | 1.86e+96 | 0.00018596 | 0.00018596 | 0.9989
sigma_tr/a at ka=1000: 2.6670; 8/3 = 2.6667
effective mass: 0.067 m_e; permittivity: 12.9
disk radius: 5.0 nm; temperature: 4.0 K
disk density: 1.0e+09 per cm2
electron density: 1.0e+08 per cm2
k_B T: 0.3447 meV
Values for an electron of energy k_B T:
k: 0.02462 per nm; ka: 0.1231; L: 2.2107
delta_0, delta_1, delta_2: -0.61858, -0.01164, -2.243e-05 rad
sigma_tr: 52.87 nm; total sigma: 54.68 nm
sigma_tr from log law: 54.51 nm
scattering rate: 2.2493e+10 per s; tau: 44.46 ps
rate from log law: 2.3188e+10 per s
speed: 4.2541e+04 m/s; mean free path: 1891.3 nm
k times mean free path: 46.56
Thermal averages and neglected effects:
hard-disk mobility: 1.0622e+06 cm2/Vs
relative shift on halving the grid: -9.3e-10
hard-disk mobility at 1 K: 1.5438e+06 cm2/Vs
hard-disk mobility at 10 K: 8.2505e+05 cm2/Vs
mobility, fast electron collisions: 1.0115e+06 cm2/Vs
mobility with 0.3 eV barrier: 1.2697e+06 cm2/Vs
change from finite barrier: 19.5 %
rough background mobility: 5.0e+06 cm2/Vs
mobility with background: 8.7608e+05 cm2/Vs
Fermi energy / k_B T: 0.0104
Coulomb coupling e2 sqrt(pi n)/(eps k_B T): 0.574
depletion energy at centre / k_B T: 0.0630
k*path = 1 at energy / k_B T: 0.0066
conduction weight below that energy: 2.15e-05
disk area fraction: 7.85e-04
subband spacing, 10 nm well: 168.4 meV
\end{verbatim}
